# Shot Noise of a Smooth Ballistic Graphene p-n Junction: a numerical check

```python
"""Shot noise of a smooth ballistic graphene p-n junction.

Result under test: with transmission T = exp(-pi k^2 / f) the Fano factor
F = sum T(1-T) / sum T tends to 1 - 1/sqrt(2) for k_F d >> 1.
Symbols: k transverse wavevector, k_F Fermi wavevector on both sides,
d full width of the junction, hbar v f slope of the potential energy at the
junction centre (f = 2 k_F / d), sine = k / k_F = sin(angle of incidence).
The Dirac equation is solved in units of d, in the eigenbasis of sigma_x:
a' = -i u a - k b,  b' = i u b - k a,  u = potential energy / (hbar v).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erf, erfc, ive

LIMIT = 1 - 1 / np.sqrt(2)
nodes, weights = np.polynomial.legendre.leggauss(80)
SINES, WEIGHTS = (nodes + 1) / 2, weights / 2


def dirac_transmission(profile, kfd, half_length, steps):
    """Transmission from the Dirac equation; profile runs from -1 to +1."""
    k = kfd * SINES
    h = 2 * half_length / steps
    # Outgoing wave on the right: the mode whose current is positive.
    ratio = -1j * (kfd - np.sqrt(kfd**2 - k**2)) / k
    a, b = np.ones_like(ratio), ratio.copy()
    for j in range(steps):
        u = kfd * profile(half_length - (j + 0.5) * h)
        lam = np.sqrt(k**2 - u**2 + 1e-20 + 0j)
        c, s = np.cosh(lam * h), -np.sinh(lam * h) / lam
        a, b = (c * a + s * (-1j * u * a - k * b),
                c * b + s * (1j * u * b - k * a))
    # Amplitude of the incident wave on the left.
    incident = (a - ratio * b) / (1 - np.abs(ratio)**2)
    return 1 / np.abs(incident)**2


def fano_from(transmission):
    """Fano factor for modes uniform in the transverse wavevector."""
    noise = np.sum(WEIGHTS * transmission * (1 - transmission))
    return noise / np.sum(WEIGHTS * transmission)


def ramp(x):
    return 2 * x


def smooth(x):
    return np.tanh(2 * x)


def fano_gauss(kfd):
    area = np.pi * kfd / 2
    return 1 - erf(np.sqrt(2 * area)) / (np.sqrt(2) * erf(np.sqrt(area)))


def fano_tanh(kfd):
    z = np.pi * kfd
    return 1 - ive(1, 2 * z) / ive(1, z)


# Gaussian transmission law against the Dirac equation, long linear ramp.
t_long = dirac_transmission(ramp, 200.0, 0.5, 6000)
gauss_long = np.exp(-np.pi * 200.0 * SINES**2 / 2)
open_modes = gauss_long > 0.01
law_error = np.max(np.abs(t_long / gauss_long - 1)[open_modes])
assert np.sum(open_modes) > 5
# Tolerance: weak reflection at the two ends of the ramp.
assert law_error < 3e-3
fano_long = fano_from(t_long)
assert abs(fano_long - LIMIT) < 1e-3

# Sharp step: different transmission law and different Fano factor.
t_sharp = dirac_transmission(ramp, 1e-4, 0.5, 100)
assert np.max(np.abs(t_sharp - (1 - SINES**2))) < 1e-3
fano_sharp = fano_from(t_sharp)
assert abs(fano_sharp - 0.2) < 1e-3

# Curved smooth profile: transmission law, Fano factor and leading shift.
t_curved = dirac_transmission(smooth, 50.0, 3.0, 6000)
law_curved = np.exp(-np.pi * 50.0 * (1 - np.sqrt(1 - SINES**2)))
good = law_curved > 0.01
assert np.max(np.abs(t_curved / law_curved - 1)[good]) < 2e-3
fano_curved = fano_from(t_curved)
assert abs(fano_curved - fano_tanh(50.0)) < 1e-4
shift_50 = -3 / (16 * np.sqrt(2) * np.pi * 50.0)
assert abs(fano_curved - LIMIT - shift_50) < 1e-4

# Error-function result against quadrature over the angle of incidence.
for kfd_test in (1.0, 3.0, 10.0):
    def angular(theta, power, kfd=kfd_test):
        exponent = -power * np.pi * kfd * np.sin(theta)**2 / 2
        return np.cos(theta) * np.exp(exponent)
    top = quad(angular, -np.pi / 2, np.pi / 2, args=(2,))[0]
    bottom = quad(angular, -np.pi / 2, np.pi / 2, args=(1,))[0]
    assert abs(1 - top / bottom - fano_gauss(kfd_test)) < 1e-8

# Worked example, SI units inside; rough values of clean graphene devices.
density, width_d, width_w, speed = 1e16, 100e-9, 3e-6, 1e6
temperature, bias = 1.5, 10e-3
mobility, lead_length, bond = 10.0, 300e-9, 0.142e-9
e, hbar, h_planck = const.e, const.hbar, const.h
kf = np.sqrt(np.pi * density)
fermi_energy = hbar * speed * kf / e
kfd = kf * width_d
slope = 2 * kf / width_d
field = hbar * speed * slope / e
angle = np.degrees(np.arcsin(np.sqrt(2 / (np.pi * kfd))))

# Discrete modes of the strip and the full distribution of passed charges.
count = int(kf * width_w / np.pi - 0.5) + 1
k_modes = (np.arange(count) + 0.5) * np.pi / width_w
t_modes = np.exp(-np.pi * k_modes**2 / slope)
distribution = np.array([1.0])
for t in t_modes:
    distribution = np.convolve(distribution, [1 - t, t])
number = np.arange(distribution.size)
mean = np.sum(number * distribution)
variance = np.sum((number - mean)**2 * distribution)
fano_counting = variance / mean
passed = width_w * np.sqrt(slope) / (2 * np.pi)
assert abs(mean / passed - 1) < 1e-8
assert abs(fano_counting - LIMIT) < 1e-8
resistance = h_planck / (4 * e**2 * passed)

# Finite k_F d and shape of the profile, from the Dirac equation.
fano_ramp = fano_from(dirac_transmission(ramp, kfd, 0.5, 3000))
fano_ramp_coarse = fano_from(dirac_transmission(ramp, kfd, 0.5, 1500))
fano_smooth = fano_from(dirac_transmission(smooth, kfd, 3.0, 6000))
fano_smooth_coarse = fano_from(dirac_transmission(smooth, kfd, 3.0, 3000))
assert abs(fano_ramp - fano_ramp_coarse) < 1e-4
assert abs(fano_smooth - fano_smooth_coarse) < 2e-4
assert abs(fano_ramp - LIMIT) < 0.01
assert abs(fano_smooth - fano_tanh(kfd)) < 2e-4

# Thermal noise: closed form against an integral over Fermi functions.
kt = const.k * temperature / e
y = bias / (2 * kt)
noise_thermal = LIMIT / np.tanh(y) + (1 - LIMIT) / y


def thermal_integral(y_value):
    """Noise ratio summed over the strip modes; energies in units of kT."""
    energy = np.linspace(-y_value - 45, y_value + 45, 20001)
    f_left = 1 / (1 + np.exp(energy - y_value))
    f_right = 1 / (1 + np.exp(energy + y_value))
    step = energy[1] - energy[0]
    equilibrium = step * np.sum(f_left * (1 - f_left)
                                + f_right * (1 - f_right))
    partition = step * np.sum((f_left - f_right)**2)
    current = step * np.sum(f_left - f_right) * np.sum(t_modes)
    noise = (np.sum(t_modes) * equilibrium
             + np.sum(t_modes * (1 - t_modes)) * partition)
    return noise / current


for y_test in (0.5, 2.0, y):
    closed = LIMIT / np.tanh(y_test) + (1 - LIMIT) / y_test
    assert abs(thermal_integral(y_test) - closed) < 1e-6

# Disorder in the leads: incoherent resistors in series, diffusive F = 1/3.
# The formula holds only if electrons cool between the leads and the junction.
# Leads shorter than the mean free path, as here, do not provide this cooling;
# with elastic scattering F is about 0.299 instead, above the limit.
free_path = hbar * kf * mobility / e
lead = lead_length / (width_w * density * e * mobility)
total = resistance + 2 * lead
fano_series = (LIMIT * resistance**2 + 2 * lead**2 / 3) / total**2

# Trigonal warping from the nearest-neighbour tight-binding band.
phi = np.linspace(0, 2 * np.pi, 721)
qx, qy = kf * bond * np.cos(phi), kf * bond * np.sin(phi)
phase_1 = 4 * np.pi / 3 + 1.5 * qx + np.sqrt(3) / 2 * qy
phase_2 = 2 * np.pi / 3 + 1.5 * qx - np.sqrt(3) / 2 * qy
band = np.abs(1 + np.exp(1j * phase_1) + np.exp(1j * phase_2))
band = band / (1.5 * kf * bond)
warping = (band.max() - band.min()) / 2
assert abs(warping / (kf * bond / 4) - 1) < 0.02

print("INPUTS (rough values for clean graphene)")
print(f"density on each side          {density*1e-4:.2e} cm^-2")
print(f"junction full width d         {width_d*1e9:.0f} nm")
print(f"strip width W                 {width_w*1e6:.1f} um")
print(f"Dirac velocity                {speed:.1e} m/s")
print(f"temperature                   {temperature:.1f} K")
print(f"bias                          {bias*1e3:.0f} mV")
print(f"mobility                      {mobility*1e4:.1e} cm^2/Vs")
print(f"length of each lead           {lead_length*1e9:.0f} nm")
print(f"carbon bond length            {bond*1e9:.3f} nm")
print("JUNCTION")
print(f"k_F                           {kf*1e-9:.4f} nm^-1")
print(f"Fermi energy                  {fermi_energy*1e3:.1f} meV")
print(f"k_F d                         {kfd:.2f}")
print(f"exponent A = pi k_F d / 2     {np.pi*kfd/2:.2f}")
print(f"slope f                       {slope*1e-18:.5f} nm^-2")
print(f"potential slope               {field*1e-6:.3f} meV/nm")
print(f"angle where T = 1/e           {angle:.2f} degrees")
print(f"modes per spin and valley     {count}")
print(f"transmitted, formula          {passed:.3f}")
print(f"transmitted, mode sum         {mean:.3f}")
print(f"variance per attempt          {variance:.3f}")
print(f"two-terminal resistance       {resistance:.1f} ohm")
print("FANO FACTOR (dimensionless)")
print(f"limit 1 - 1/sqrt(2)           {LIMIT:.6f}")
print(f"from counting distribution    {fano_counting:.6f}")
print(f"cut-off term erfc(sqrt A)     {erfc(np.sqrt(np.pi*kfd/2)):.1e}")
print(f"Gaussian law at k_F d = 1     {fano_gauss(1.0):.4f}")
print(f"Dirac, ramp, k_F d = 200      {fano_long:.5f}")
print(f"  max error, sampled T>0.01   {law_error:.1e} (relative)")
print(f"Dirac, sharp step             {fano_sharp:.4f}")
print(f"Dirac, tanh, k_F d = 50       {fano_curved:.5f}")
print("NEGLECTED EFFECTS IN THE EXAMPLE")
print(f"F, Dirac, linear ramp         {fano_ramp:.5f}")
print(f"  shift on halving steps      {fano_ramp-fano_ramp_coarse:.1e}")
print(f"F, Dirac, tanh profile        {fano_smooth:.5f}")
print(f"  shift on halving steps      {fano_smooth-fano_smooth_coarse:.1e}")
print(f"F, tanh action formula        {fano_tanh(kfd):.5f}")
print(f"thermal energy kT             {kt*1e3:.4f} meV")
print(f"eV/(2kT)                      {y:.2f}")
print(f"S/(2eI) with thermal noise    {noise_thermal:.4f}")
print(f"mean free path                {free_path*1e9:.0f} nm")
print(f"resistance of each lead       {lead:.2f} ohm")
print(f"F if leads cooled electrons   {fano_series:.4f}")
print(f"trigonal warping of energy    {warping*100:.2f} percent")
print(f"eV / Fermi energy             {bias/fermi_energy:.3f}")
print("PASS")
```

It prints:

```
INPUTS (rough values for clean graphene)
density on each side          1.00e+12 cm^-2
junction full width d         100 nm
strip width W                 3.0 um
Dirac velocity                1.0e+06 m/s
temperature                   1.5 K
bias                          10 mV
mobility                      1.0e+05 cm^2/Vs
length of each lead           300 nm
carbon bond length            0.142 nm
JUNCTION
k_F                           0.1772 nm^-1
Fermi energy                  116.7 meV
k_F d                         17.72
exponent A = pi k_F d / 2     27.84
slope f                       0.00354 nm^-2
potential slope               2.333 meV/nm
angle where T = 1/e           10.92 degrees
modes per spin and valley     169
transmitted, formula          28.428
transmitted, mode sum         28.428
variance per attempt          8.326
two-terminal resistance       227.0 ohm
FANO FACTOR (dimensionless)
limit 1 - 1/sqrt(2)           0.292893
from counting distribution    0.292893
cut-off term erfc(sqrt A)     8.5e-14
Gaussian law at k_F d = 1     0.2438
Dirac, ramp, k_F d = 200      0.29287
  max error, sampled T>0.01   7.6e-04 (relative)
Dirac, sharp step             0.2000
Dirac, tanh, k_F d = 50       0.29204
NEGLECTED EFFECTS IN THE EXAMPLE
F, Dirac, linear ramp         0.29393
  shift on halving steps      4.4e-08
F, Dirac, tanh profile        0.29047
  shift on halving steps      -4.7e-09
F, tanh action formula        0.29048
thermal energy kT             0.1293 meV
eV/(2kT)                      38.68
S/(2eI) with thermal noise    0.3112
mean free path                1167 nm
resistance of each lead       6.24 ohm
F if leads cooled electrons   0.2636
trigonal warping of energy    0.63 percent
eV / Fermi energy             0.086
PASS
```
